Background affinity window for density multiplication

Model and conventions

A film of an AB diblock copolymer lies on a flat substrate that carries parallel guide stripes of width W at pitch nL₀. Here L₀ is the natural period of the lamellae and n is a whole number, n ≥ 2. The substrate between the stripes is called the background. When the lamellae stand perpendicular to the substrate and run along the stripes, each pitch holds n periods, so one drawn stripe corresponds to n domains of A. This is n-fold density multiplication.

The problems rest on four premises.

Premise 1. The diblock is symmetric. Its domains are pure A or pure B, have sharp boundaries and are each L₀/2 wide.

Premise 2. Perpendicular lamellae are straight and keep the period L₀ from the substrate to the top of the film. Parallel lamellae put one block in contact with the whole substrate, which we call full wetting by that block.

Premise 3. The substrate energy E is the free energy of the polymer–substrate contact per unit area. It is the area average of four constants: γ(s,A) and γ(s,B) for A and B on a stripe, γ(b,A) and γ(b,B) for A and B on the background. These do not depend on the orientation of the lamellae, and the stripe edges add no energy.

Premise 4. The stripe width is W = L₀/2, until Problem 6 relaxes this.

The stripe contrast and the background contrast are defined as

Gs = γ(s,B) − γ(s,A),   Gb = γ(b,A) − γ(b,B).   (1)

The two definitions run in opposite senses. A positive Gs means that the stripe prefers A, and we take Gs > 0 throughout. A positive Gb means that the background prefers B, a negative Gb that it prefers A, and Gb = 0 is a neutral background.


Problem 1. One formula for every contact pattern

Let φ be the fraction of the substrate covered by stripes, a the fraction touched by A, and p the fraction that is both stripe and touched by A. Express E through these fractions and the two contrasts. Evaluate it for full wetting by A, for full wetting by B, and for registered lamellae, that is, perpendicular lamellae with an A domain lying on each stripe.

Solution

The four kinds of contact take up the area fractions p (A on stripe), φ − p (B on stripe), a − p (A on background) and 1 − φ − a + p (B on background). By Premise 3,

E = p γ(s,A) + (φ − p) γ(s,B) + (a − p) γ(b,A) + (1 − φ − a + p) γ(b,B).

Full wetting by B has a = p = 0, so its energy is E(B) = φ γ(s,B) + (1 − φ) γ(b,B). Subtracting this and using (1) leaves −pGs + (a − p)Gb, or

E − E(B) = aGb − p(Gs + Gb).   (2)

The four interfacial energies therefore enter any comparison of two contact patterns through the two contrasts alone.

Full wetting by A has a = 1 and p = φ. Its energy E(A) obeys

E(A) − E(B) = (1 − φ)Gb − φGs.   (3)

The right side is the area-averaged preference of the substrate for B. With W = L₀/2 the stripe fraction is φ = W/(nL₀) = 1/(2n).

Registered lamellae have a = 1/2 by Premise 1. Each stripe is covered completely by A, so p = φ = 1/(2n), and (2) gives

E(reg) − E(B) = Gb/2 − (Gs + Gb)/(2n) = [(n − 1)Gb − Gs]/(2n).   (4)


Problem 2. Where perpendicular lamellae sit

(a) Shift the registered lamellae sideways by a distance d, with |d| ≤ L₀/2. Find the change in substrate energy.

(b) Turn the lamellae in the plane of the substrate so that they cross the stripes at an angle θ, with 0 < θ ≤ π/2. Find the energy averaged over an unbounded substrate.

(c) Under what condition is the registered state the lowest of all these perpendicular states?

Solution

(a) A pitch holds a whole number of periods, so a stays at 1/2. On each stripe a strip of width |d| passes from A to B, which lowers p by |d|/(nL₀). From (2),

E(d) − E(reg) = (Gs + Gb)|d|/(nL₀).   (5)

Both contrasts appear because the A that leaves the stripe arrives on the background. The energy repeats with period L₀ in d, so (5) covers every shift. At |d| = L₀/2 a B domain lies on each stripe, and the change is (Gs + Gb)/(2n).

(b) Follow any line parallel to the stripes. It crosses A and B domains in turn, over equal lengths L₀/(2 sin θ). Half of the stripe area is then touched by A, whatever the angle, so a = 1/2 and p = φ/2. These values are the means of those for the two wetting states, and (2) is linear in a and p. The energy of the rotated state is therefore

E(rot) = [E(A) + E(B)]/2,   E(rot) − E(reg) = (Gs + Gb)/(4n).   (6)

The second form follows because p is smaller than in the registered state by 1/(4n). It equals the average of (5) over all shifts.

(c) By (5) and (6), the registered state lies below every shifted and every rotated state if and only if Gs + Gb > 0. In words, the stripe must prefer A more strongly than the background does. This condition ranks the perpendicular states among themselves. The comparison with parallel lamellae is the next step.


Problem 3. The window

Define the margins M(A) = E(A) − E(reg) and M(B) = E(B) − E(reg). A positive margin means that the registered state has the lower substrate energy.

(a) Find the range of Gb in which both margins are positive, and explain each edge by counting domains.

(b) Can some other placement of perpendicular lamellae beat both wetting states outside this range?

(c) Compare the registered state with a contact pattern that copies the substrate, with A on the stripes and B on the whole background.

Solution

(a) With φ = 1/(2n), equation (3) reads E(A) − E(B) = [(2n − 1)Gb − Gs]/(2n). Subtracting (4) cancels Gs and leaves nGb/(2n). The second margin is (4) with its sign reversed. Thus

M(A) = Gb/2,   (7)

M(B) = [Gs − (n − 1)Gb]/(2n).   (8)

The first is positive for Gb > 0, the second for Gb < Gs/(n − 1). Under Premises 1 to 4, registered perpendicular lamellae beat full wetting by either block in substrate energy if and only if

0 < Gb < Gs/(n − 1).   (9)

This is the background affinity window.

For the lower edge, start from full wetting by A and form the registered pattern. The stripes are covered by A before and after, so their contrast drops out. The change is that half of the substrate, all of it background, passes from A to B. That is a gain when the background prefers B. On a neutral background the two states tie, however large Gs is.

For the upper edge, start from full wetting by B. In each pitch, n strips of width L₀/2 pass from B to A. One of them lies on the stripe and gains Gs per unit area of the strip. The other n − 1 lie on the background and each costs Gb. The one guided domain has to pay for the n − 1 unguided ones, which requires Gs > (n − 1)Gb.

(b) No. If Gs + Gb ≥ 0, Problem 2 shows that no perpendicular state lies below the registered one, so none can win where the registered one fails. If Gs + Gb < 0, then Gb is negative and both surfaces prefer A. Full wetting by A then has the lower contact energy at every point, and no pattern can undercut it. Inside the window Gs + Gb is positive, so there the registered state beats the shifted and rotated states as well as both wetting states.

(c) The copying pattern has a = p = 1/(2n), so (2) gives E(copy) − E(B) = −Gs/(2n). With (4),

E(reg) − E(copy) = (n − 1)Gb/(2n),

which is positive throughout the window. The copying pattern has one A contact per pitch in place of n, so it is not one of the lamellar states of Premise 2. The window (9) thus ranks the straight perpendicular and the parallel lamellae; it is not a statement that the registered state minimises E over all conceivable contact patterns.


Problem 4. The best background

For fixed Gs and n, find the Gb that makes the smaller of the two margins as large as possible. What is the area-averaged preference of the substrate at that point?

Solution

Multiplying (7) by n − 1 and (8) by n and adding eliminates Gb:

(n − 1)M(A) + nM(B) = Gs/2.   (10)

The stripe contrast fixes this weighted sum, and the background decides how it is shared between the two margins. As Gb grows, M(A) rises and M(B) falls, so the smaller of them peaks where they are equal. Setting Gb/2 = [Gs − (n − 1)Gb]/(2n) gives nGb = Gs − (n − 1)Gb. The best contrast Gb* and the margin M* there are

Gb* = Gs/(2n − 1),   M* = Gs/[2(2n − 1)].   (11)

Equal margins mean E(A) = E(B). By (3) the area-averaged preference then vanishes: the background has 2n − 1 times the area of the stripes and 1/(2n − 1) times their contrast, in the opposite sense. The best background is the one that makes the patterned substrate as a whole neutral. By (6) the rotated state has the same energy as the two wetting states at this point, so M* is the margin against all three.

The optimum lies at the fraction (n − 1)/(2n − 1) of the way across the window, which is below the midpoint. Equations (9) and (11) give, in units of Gs:

n     upper edge     Gb*     M*
2     1              1/3     1/6
3     1/2            1/5     1/10
4     1/3            1/7     1/14
5     1/4            1/9     1/18

Both the window and the best margin shrink with each step in n.


Problem 5. A top surface that has a preference

Add two premises.

Premise 5. The film is flat, with uniform thickness H. Its top boundary has the contact energies γ(t,A) and γ(t,B), with contrast Gt = γ(t,A) − γ(t,B) of either sign.

Premise 6. The interior free energy per volume is the same for both orientations at period L₀ and is higher at any other period. A parallel stack consists of a whole number j of half periods, so its period is 2H/j. The block at the top is the same as the block at the substrate for even j, and is the other block for odd j.

Let F be the sum of the substrate, top and interior free energies per unit area. Find the range of Gb in which the registered state has a lower F than every parallel stack at every thickness.

Solution

Perpendicular lamellae show A and B at the top in equal parts, so their top energy is [γ(t,A) + γ(t,B)]/2. This is the same for all shifts and rotations, and the ranking of Problem 2 stands. A parallel stack differs from this mean by +Gt/2 if A is on top and by −Gt/2 if B is on top. It also carries an interior excess S ≥ 0 per unit area, which vanishes when H = jL₀/2. For a stack with block X at the substrate, where X is A or B,

F(X) − F(reg) = M(X) ± Gt/2 + S ≥ M(X) − |Gt|/2.   (12)

The bound is reached. For either X one can choose the parity of j that puts the preferred block on top, and then the thickness H = jL₀/2 that makes S zero. The registered state therefore wins at every thickness if and only if both margins exceed |Gt|/2. Inserting (7) and (8) gives Gb > |Gt| and Gs − (n − 1)Gb > n|Gt|, that is,

|Gt| < Gb < (Gs − n|Gt|)/(n − 1).   (13)

The top contrast moves both edges inward. The range is not empty as long as M* > |Gt|/2, which by (11) means |Gt| < Gs/(2n − 1). At that limit both edges meet at Gb*.


Problem 6. Stripes of the wrong width

Replace Premise 4 by W = (1/2 + ε)L₀, with the same ε for all stripes and |ε| < 1/2.

(a) Find the margins and the window in substrate energy for wide stripes (ε > 0) and for narrow stripes (ε < 0).

(b) Suppose that ε is known to lie in the range −δ ≤ ε ≤ δ, with δ < 1/2, and that the top contrast of Problem 5 is present. Find the range of Gb that works for every such width and every thickness, and the condition for this range to exist.

Solution

(a) The stripe fraction is now φ = (1/2 + ε)/n, while a is still 1/2. For Gs + Gb > 0, equation (2) says that the best placement has the largest p. The width of A on a stripe cannot exceed W. Nor can it exceed L₀/2, because the stripe is narrower than one period. Centring an A domain on the stripe reaches the smaller of these two bounds, and we call this placement registered. It has p = 1/(2n) for wide stripes and p = φ for narrow ones.

From (2), with a = 1/2 for the registered state and with a = 1 and p = φ for wetting by A,

M(A) = Gb/2 − (φ − p)(Gs + Gb),   M(B) = p(Gs + Gb) − Gb/2.   (14)

For wide stripes φ − p = ε/n, and p has its former value. The margin M(B) remains (8), while M(A) falls below (7) by ε(Gs + Gb)/n, because B now has to cover part of each stripe. The condition M(A) > 0 becomes (n − 2ε)Gb > 2εGs, and the window is

2εGs/(n − 2ε) < Gb < Gs/(n − 1).   (15)

For narrow stripes φ − p = 0, and p is smaller than before by |ε|/n. The margin M(A) remains (7), while M(B) falls below (8) by |ε|(Gs + Gb)/n, because more A has to lie on the background. The window is

0 < Gb < (1 − 2|ε|)Gs/(n − 1 + 2|ε|).   (16)

A wide stripe raises the lower edge and a narrow stripe lowers the upper edge. Among the widths between 0 and L₀, the choice W = L₀/2 therefore gives the widest window. Both (15) and (16) close as |ε| approaches 1/2.

(b) The allowed range includes ε = 0, so Gb must be positive, and with it Gs + Gb. The worst case for M(A) is then ε = δ and the worst case for M(B) is ε = −δ. The argument of Problem 5 does not involve the stripe width, so each worst-case margin has to exceed |Gt|/2:

Gb/2 − δ(Gs + Gb)/n > |Gt|/2,

[Gs − (n − 1)Gb]/(2n) − δ(Gs + Gb)/n > |Gt|/2.

Multiplying both by 2n and collecting the terms in Gb gives

(n|Gt| + 2δGs)/(n − 2δ) < Gb < [(1 − 2δ)Gs − n|Gt|]/(n − 1 + 2δ).   (17)

This reduces to (13) for δ = 0, and to (9) when Gt vanishes as well.

The first worst-case margin still rises with Gb, since δ < n/2, and the second still falls. Both have lost the same amount, so they still cross at Gb* = Gs/(2n − 1). The best background is thus unchanged by the width tolerance and by the top contrast. At that point Gs + Gb* = 2nGs/(2n − 1), and the common worst-case margin is

M* − 2δGs/(2n − 1) = (1 − 4δ)Gs/[2(2n − 1)].

The range (17) exists if and only if this exceeds |Gt|/2, that is,

|Gt| < (1 − 4δ)Gs/(2n − 1).   (18)

For δ ≥ 1/4 no background serves the whole range of widths, even under a neutral top.


Problem 7. Threefold multiplication of PS-b-P2VP on a tuned polar brush

Take a model of polystyrene-block-poly(2-vinylpyridine), PS-b-P2VP, that obeys Premises 1 to 3, 5 and 6, with A = PS, B = P2VP and L₀ = 20 nm. The multiplication factor is n = 3. The stripes prefer PS with an assumed contrast Gs = 2.0 mJ/m².

The background is a brush in which a fraction c of the monomers is polar. Its contrast is assumed to be linear in c,

Gb = (1 − c)G₀ + cG₁,   (19)

with assumed end values G₀ = −2.0 mJ/m² for the nonpolar brush, which then prefers PS, and G₁ = 3.0 mJ/m² for the fully polar brush, which then prefers P2VP. All contrasts refer to an assumed annealing temperature T = 450 K. The numbers that follow are results of this model, not properties of the real polymer or of a real brush.

(a) Give the stripe geometry and the window in Gb and in c.

(b) Judge three brushes with c = 0.30, 0.55 and 0.70 by their substrate energies.

(c) Find the best brush and its margin. Express the margin on a square patch, one pitch on a side, in units of kT, where k is the Boltzmann constant. Find the cost of a shift by 1 nm.

(d) Allow an assumed width tolerance of ±1 nm and an assumed top contrast of magnitude |Gt| = 0.25 mJ/m². Find the compositions that work for every allowed width and every thickness.

(e) With the same contrasts Gs and Gt and the same tolerance, could another brush support fourfold multiplication?

Solution

(a) The stripes are L₀/2 = 10 nm wide at a pitch of 60 nm, which leaves 50 nm of background between neighbours. Each pitch holds one PS domain on the stripe, two PS domains on the brush and three P2VP domains on the brush. For n = 3 the window (9) is 0 < Gb < Gs/2, or

0 < Gb < 1 mJ/m².

Solving (19) for the composition gives

c = (Gb − G₀)/(G₁ − G₀).   (20)

Since G₁ > G₀, the contrast rises with c and the window maps onto

0.400 < c < 0.600.

The lower end is the neutral brush. It ties with full wetting by PS, so the brush has to be more polar than the neutral one.

(b) Equation (19) gives Gb, and (7) and (8) give the margins, which for n = 3 are M(A) = Gb/2 and M(B) = (Gs − 2Gb)/6.

For c = 0.30: Gb = −0.500 mJ/m², M(A) = −0.250 mJ/m² and M(B) = 0.500 mJ/m². The first margin is negative, and full wetting by PS is the lowest state. Here Gs + Gb is still positive, so the registered state is the best of the perpendicular states and yet loses to a parallel one.

For c = 0.55: Gb = 0.750 mJ/m², M(A) = 0.375 mJ/m² and M(B) = 0.0833 mJ/m². Both margins are positive, and the registered state is the lowest.

For c = 0.70: Gb = 1.50 mJ/m², M(A) = 0.750 mJ/m² and M(B) = −0.167 mJ/m². The second margin is negative, and full wetting by P2VP is the lowest state. The two unguided PS domains cost more than the guided one gains.

(c) From (11), Gb* = Gs/5 = 0.400 mJ/m², and (20) gives the composition c* = 0.480. The margin is M* = Gs/10 = 0.200 mJ/m², against wetting by PS, wetting by P2VP and rotated lamellae alike. On a patch of area (3L₀)² = 3600 nm² it amounts to

M*(3L₀)² = 116 kT.

By (5), shifting the lamellae by 1 nm on this brush raises the substrate energy by 0.0400 mJ/m².

(d) The tolerance divided by L₀ is δ = 0.050. Equation (17), followed by (20), gives the ranges below.

Width tolerance alone (Gt = 0): Gb from 0.0690 to 0.857 mJ/m², and c from 0.414 to 0.571.

Top contrast alone (δ = 0): Gb from 0.250 to 0.625 mJ/m², and c from 0.450 to 0.525.

Both together: Gb from 0.328 to 0.500 mJ/m², and c from 0.466 to 0.500.

The last range is 17 % as wide as the window of part (a). It exists because |Gt| lies below the limit (18), which is 0.320 mJ/m². It contains c*, where the worst-case advantage in F is half the difference between that limit and |Gt|, or 0.0350 mJ/m².

The brush with c = 0.55, which passed in part (b), lies above this range. With the narrowest allowed stripes and a thickness that lets an unstrained stack bring the preferred block to the top, full wetting by P2VP undercuts the registered state by 0.0875 mJ/m².

(e) Solving (18) for n gives

n < [1 + (1 − 4δ)Gs/|Gt|]/2 = 3.70.

The bound lies between 3 and 4, so for n = 4 no brush composition works for every allowed width and every thickness. Threefold multiplication is the highest that this model supports under those demands. It requires a polar fraction between 0.466 and 0.500, and its worst-case margin is largest at c* = 0.480, where the brush prefers P2VP with one fifth of the contrast with which the stripes prefer PS.